# Förster radius in a resist film: near-field estimate and golden-rule result: verification in Python

```python
# Result under test: the Forster radius
#   R0^6 = 9 kappa2 Q / (128 pi^5 n^4) * integral f(lam) sigma(lam) lam^4 dlam
# kappa2: squared orientation factor; Q: donor emission yield; n: index;
# f: donor photon-number spectrum of unit area; sigma: acceptor cross-section.
# J is the same integral with molar absorptivity (M^-1 cm^-1) and lam in nm.
# Microscopic algebra is in atomic units; c is the inverse fine-structure constant.
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, solve_ivp, quad
from scipy.special import erfcx

pi = np.pi
c = 1 / const.fine_structure
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
time_s = const.physical_constants["atomic unit of time"][0]
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
sigma_per_eps = 1e17 * np.log(10) / const.N_A  # nm^2 per M^-1 cm^-1

kappa2, index, donor_yield, overlap = 2 / 3, 1.6, 0.2, 1e13


def gaussian(x, centre, width):
    return np.exp(-0.5 * ((x - centre) / width) ** 2) / (width * np.sqrt(2 * pi))


def forster_radius(k2, n, q, j):
    """Radius in nm from J in M^-1 cm^-1 nm^4."""
    return (9 * k2 * q * sigma_per_eps * j / (128 * pi**5 * n**4)) ** (1 / 6)


R0 = forster_radius(kappa2, index, donor_yield, overlap)
prefactor = forster_radius(1, 1, 1, 1)
assert abs(R0 - 1.6) < 0.05

# --- Orientation average and dipole coupling from explicit charges ---
nodes, weights = np.polynomial.legendre.leggauss(40)
phi = 2 * pi * (np.arange(40) + 0.5) / 40
c1, c2, ph = np.meshgrid(nodes, nodes, phi, indexing="ij")
w_angle = (weights[:, None, None] * weights[None, :, None]
           * np.ones(40)[None, None, :] / 160)
s1, s2 = np.sqrt(1 - c1**2), np.sqrt(1 - c2**2)
u1 = np.array([s1, 0 * s1, c1])
u2 = np.array([s2 * np.cos(ph), s2 * np.sin(ph), c2])
kappa = np.sum(u1 * u2, axis=0) - 3 * c1 * c2
mean_k2 = np.sum(w_angle * kappa**2)
assert abs(mean_k2 - kappa2) < 1e-10


def kappa_charges(length_over_distance):
    """Coupling of two charge pairs in units of mu1 mu2 / R^3."""
    ell = length_over_distance
    axis = np.array([0.0, 0.0, 1.0])[:, None, None, None]
    total = 0
    for a in (1, -1):
        for b in (1, -1):
            separation = axis + 0.5 * ell * (b * u2 - a * u1)
            total = total + a * b / np.sqrt(np.sum(separation**2, axis=0))
    return total / ell**2


assert np.max(np.abs(kappa_charges(0.02) - kappa)) < 5e-3

# --- Golden rule against diagonalization of a level in a dense band ---
band = np.linspace(-6, 6, 481)
step = band[1] - band[0]
coupling = 0.05
gh_x, gh_w = np.polynomial.hermite_e.hermegauss(9)
early, late = 50.0, 150.0
exact_rate = 0.0
for x, w in zip(gh_x, gh_w / np.sum(gh_w)):
    ham = np.diag(np.concatenate(([-1 + 0.7 * x], band)))
    ham[0, 1:] = ham[1:, 0] = coupling * np.sqrt(gaussian(band, 0, 1) * step)
    energy, vector = np.linalg.eigh(ham)
    p_early, p_late = [abs(np.sum(vector[0]**2 * np.exp(-1j * energy * t)))**2
                       for t in (early, late)]
    exact_rate += w * np.log(p_early / p_late) / (late - early)
fine = np.linspace(-8, 8, 4001)
golden_rate = 2 * pi * coupling**2 * simpson(
    gaussian(fine, -1, 0.7) * gaussian(fine, 0, 1), x=fine)
golden_ratio = exact_rate / golden_rate
assert abs(golden_ratio - 1) < 0.02  # finite coupling leaves a small remainder


# --- Spontaneous emission against an explicit sum over box modes ---
def emission_density(w, dipole2, n):
    return 4 * n * w**3 * dipole2 / (3 * c**3)


w0, shell = 0.15, 50
m = np.arange(-53, 54)
mx, my, mz = np.meshgrid(m, m, m, indexing="ij")
m2 = mx**2 + my**2 + mz**2
inside = (m2 >= 48**2) & (m2 < 52**2)
radius = np.sqrt(m2[inside])
volume = (2 * pi * shell * c / (index * w0)) ** 3
mode_terms = (2 * pi * (w0 * radius / shell) / (index**2 * volume)
              * (1 - mz[inside]**2 / radius**2))
mode_rate = 2 * pi * np.sum(mode_terms) / (w0 * 4 / shell)
emission_ratio = mode_rate / emission_density(w0, 1.0, index)
assert abs(emission_ratio - 1) < 0.01  # finite shell and lattice granularity


# --- Absorption against the time-dependent Schroedinger equation ---
def cross_section(w, dipole2, line, n):
    return 4 * pi**2 * w * dipole2 * line / (3 * n * c)


pulse_time, field0 = 400.0, 1e-5
transition = w0 + np.linspace(-0.01, 0.01, 41)
x2, wt2 = np.polynomial.legendre.leggauss(2)
cosines, cos_weights = (x2 + 1) / 2, wt2 / 2
freq = np.tile(transition, 2)
projection = np.repeat(cosines, len(transition))


def field(t):
    return field0 * np.exp(-0.5 * (t / pulse_time)**2) * np.cos(w0 * t)


def schroedinger(t, y):
    ground, excited = y[:freq.size], y[freq.size:]
    drive = 1j * projection * field(t) * np.exp(1j * freq * t)
    return np.concatenate((-np.conj(drive) * excited, drive * ground))


start = np.concatenate((np.ones(freq.size), np.zeros(freq.size))).astype(complex)
sol = solve_ivp(schroedinger, (-2200, 2200), start, method="DOP853",
                rtol=1e-7, atol=1e-10, t_eval=[2200])
population = np.abs(sol.y[freq.size:, -1].reshape(2, -1))**2
line_width = 0.03
absorbed = simpson(transition * gaussian(transition, w0, line_width)
                   * (cos_weights @ population), x=transition)
times = np.linspace(-2200, 2200, 20001)
fluence = index * c / (4 * pi) * simpson(field(times)**2, x=times)
absorption_ratio = absorbed / fluence / cross_section(
    w0, 1.0, gaussian(w0, w0, line_width), index)
assert abs(absorption_ratio - 1) < 0.01  # pulse bandwidth is finite

# --- Whole chain: microscopic rate against J on a wavelength grid ---
donor_ev, donor_width_ev = 3.9, 0.15
acceptor_ev, acceptor_width_ev = 4.2, 0.20
mu_donor2 = 0.6**2
omega = np.linspace(2.6, 5.6, 4001) / hartree_ev
lam = np.linspace(222, 476, 4001)


def donor_line(w):
    return gaussian(w, donor_ev / hartree_ev, donor_width_ev / hartree_ev)


def acceptor_line(w):
    return gaussian(w, acceptor_ev / hartree_ev, acceptor_width_ev / hartree_ev)


def spectra(mu_acceptor2, n):
    """Radiative rate, J, mean overlap wavelength, peak absorptivity."""
    kr = simpson(emission_density(omega, mu_donor2, n) * donor_line(omega), x=omega)
    w = 2 * pi * c * bohr_nm / lam
    f_lam = emission_density(w, mu_donor2, n) * donor_line(w) / kr * w / lam
    eps = (cross_section(w, mu_acceptor2, acceptor_line(w), n)
           * bohr_nm**2 / sigma_per_eps)
    integrand = f_lam * eps * lam**4
    j = simpson(integrand, x=lam)
    return kr, j, simpson(integrand * lam, x=lam) / j, np.max(eps)


def transfer_rate(mu_acceptor2, n, distance_nm):
    v2 = kappa2 * mu_donor2 * mu_acceptor2 / (n**4 * (distance_nm / bohr_nm)**6)
    return 2 * pi * v2 * simpson(donor_line(omega) * acceptor_line(omega), x=omega)


mu_acceptor2 = overlap / spectra(1.0, index)[1]
for n_test in (1.3, index):
    kr_t, j_t = spectra(mu_acceptor2, n_test)[:2]
    r_t = forster_radius(kappa2, n_test, donor_yield, j_t)
    for distance in (1.2, 2.0):
        k_t = transfer_rate(mu_acceptor2, n_test, distance)
        branching = k_t / (k_t + kr_t / donor_yield)
        assert abs(branching - 1 / (1 + (distance / r_t)**6)) < 1e-5

kr, j_model, lam_mean, eps_peak = spectra(mu_acceptor2, index)
lifetime_ns = donor_yield / kr * time_s * 1e9
rate_at_R0 = transfer_rate(mu_acceptor2, index, R0) / time_s
assert abs(rate_at_R0 * lifetime_ns * 1e-9 - 1) < 1e-5
v_rms_ev = (np.sqrt(kappa2 * mu_donor2 * mu_acceptor2)
            / (index**2 * (R0 / bohr_nm)**3) * hartree_ev)
assert v_rms_ev < 0.01 * donor_width_ev

# --- Sizes of neglected effects; their inputs are rough assumptions ---
frozen_eff = np.sum(w_angle * kappa**2 / (kappa**2 + kappa2))
assert frozen_eff < 0.5
dipole_length = 0.4
finite_ratio = np.sum(w_angle * kappa_charges(dipole_length / R0)**2) / mean_k2
density = 0.1
gamma = 2 / 3 * pi**1.5 * density * R0**3
for t in (0.1, 1.0):
    direct = quad(lambda r: 4 * pi * density * r**2
                  * -np.expm1(-t * (R0 / r)**6), 0, np.inf, limit=200)[0]
    assert abs(direct / (2 * gamma * np.sqrt(t)) - 1) < 1e-5
many_eff = 1 - quad(lambda t: np.exp(-t - 2 * gamma * np.sqrt(t)), 0, np.inf)[0]
assert abs(many_eff - np.sqrt(pi) * gamma * erfcx(gamma)) < 1e-6
contact_rate, contact_nm, decay_per_nm = 1e12, 0.5, 12.0
exchange_rate = contact_rate * np.exp(-decay_per_nm * (R0 - contact_nm))
self_overlap, spacing = 1e12, 0.6
R_self = forster_radius(kappa2, index, donor_yield, self_overlap)
hops = (R_self / spacing)**6

print(f"Input: kappa2 {kappa2:.4f}, index {index}, yield {donor_yield}")
print(f"Input: overlap J {overlap:.1e} M^-1 cm^-1 nm^4")
print(f"Cross-section per M^-1 cm^-1: {sigma_per_eps:.4e} nm^2")
print(f"Prefactor C (J in M^-1 cm^-1 nm^4): {prefactor:.5f} nm")
print(f"kappa2 Q / n^4: {kappa2 * donor_yield / index**4:.5f}")
print(f"R0^6: {R0**6:.3f} nm^6")
print(f"Forster radius R0: {R0:.3f} nm = {10 * R0:.2f} angstrom")
for distance in (1.0, 1.5, 2.0, 3.0):
    print(f"Efficiency at {distance} nm: {1 / (1 + (distance / R0)**6):.4f}")
for label, args in (("n = 1.5", (kappa2, 1.5, donor_yield, overlap)),
                    ("n = 1.7", (kappa2, 1.7, donor_yield, overlap)),
                    ("Q = 0.1", (kappa2, index, 0.1, overlap)),
                    ("J doubled", (kappa2, index, donor_yield, 2 * overlap))):
    print(f"R0 with {label}: {forster_radius(*args):.3f} nm")
print("Tests, ratio of direct calculation to formula:")
print(f"  golden rule {golden_ratio:.4f}")
print(f"  emission {emission_ratio:.4f}")
print(f"  absorption {absorption_ratio:.4f}")
print(f"Mean kappa2 by quadrature: {mean_k2:.6f}")
print(f"Donor line: centre {donor_ev} eV, std. dev. {donor_width_ev} eV")
print(f"Acceptor line: centre {acceptor_ev} eV, std. dev. {acceptor_width_ev} eV")
print(f"Effective donor dipole: {np.sqrt(mu_donor2):.3f} a.u.")
print(f"Effective acceptor dipole (scaled to J): {np.sqrt(mu_acceptor2):.3f} a.u.")
print(f"J recomputed from spectra: {j_model:.4e} M^-1 cm^-1 nm^4")
print(f"Mean overlap wavelength: {lam_mean:.1f} nm")
print(f"Peak acceptor absorptivity: {eps_peak:.0f} M^-1 cm^-1")
print(f"Donor lifetime without acceptor: {lifetime_ns:.2f} ns")
print(f"Golden-rule transfer rate at R0: {rate_at_R0:.3e} s^-1")
print(f"Rms coupling at R0: {v_rms_ev:.2e} eV")
print("Neglected effects (rough assumed inputs):")
print(f"  Frozen isotropic orientations, efficiency at R0: {frozen_eff:.3f}")
print(f"  Dipole length {dipole_length} nm, rate factor at R0: {finite_ratio:.3f}")
print(f"  Acceptor density {density} nm^-3")
print(f"  Mean acceptors within R0: {density * 4 / 3 * pi * R0**3:.2f}")
print(f"  Efficiency, random point acceptors: {many_eff:.3f}")
print(f"  Exchange: {contact_rate:.0e} s^-1 at {contact_nm} nm, "
      f"decay {decay_per_nm} nm^-1")
print(f"  Exchange rate at R0: {exchange_rate:.2e} s^-1")
print(f"  Exchange / dipole rate at R0: {exchange_rate / rate_at_R0:.2e}")
print(f"  Donor self-overlap {self_overlap:.0e} M^-1 cm^-1 nm^4")
print(f"  Donor-donor radius: {R_self:.3f} nm")
print(f"  Hops per lifetime to one neighbour at {spacing} nm: {hops:.0f}")
print("all assertions hold")
```

Printed output:

```
Input: kappa2 0.6667, index 1.6, yield 0.2
Input: overlap J 1.0e+13 M^-1 cm^-1 nm^4
Cross-section per M^-1 cm^-1: 3.8235e-07 nm^2
Prefactor C (J in M^-1 cm^-1 nm^4): 0.02108 nm
kappa2 Q / n^4: 0.02035
R0^6: 17.873 nm^6
Forster radius R0: 1.617 nm = 16.17 angstrom
Efficiency at 1.0 nm: 0.9470
Efficiency at 1.5 nm: 0.6108
Efficiency at 2.0 nm: 0.2183
Efficiency at 3.0 nm: 0.0239
R0 with n = 1.5: 1.688 nm
R0 with n = 1.7: 1.553 nm
R0 with Q = 0.1: 1.441 nm
R0 with J doubled: 1.815 nm
Tests, ratio of direct calculation to formula:
  golden rule 1.0001
  emission 1.0034
  absorption 0.9983
Mean kappa2 by quadrature: 0.666667
Donor line: centre 3.9 eV, std. dev. 0.15 eV
Acceptor line: centre 4.2 eV, std. dev. 0.2 eV
Effective donor dipole: 0.600 a.u.
Effective acceptor dipole (scaled to J): 0.859 a.u.
J recomputed from spectra: 1.0000e+13 M^-1 cm^-1 nm^4
Mean overlap wavelength: 309.6 nm
Peak acceptor absorptivity: 2723 M^-1 cm^-1
Donor lifetime without acceptor: 5.48 ns
Golden-rule transfer rate at R0: 1.824e+08 s^-1
Rms coupling at R0: 1.57e-04 eV
Neglected effects (rough assumed inputs):
  Frozen isotropic orientations, efficiency at R0: 0.379
  Dipole length 0.4 nm, rate factor at R0: 1.001
  Acceptor density 0.1 nm^-3
  Mean acceptors within R0: 1.77
  Efficiency, random point acceptors: 0.864
  Exchange: 1e+12 s^-1 at 0.5 nm, decay 12.0 nm^-1
  Exchange rate at R0: 1.51e+06 s^-1
  Exchange / dipole rate at R0: 8.28e-03
  Donor self-overlap 1e+12 M^-1 cm^-1 nm^4
  Donor-donor radius: 1.102 nm
  Hops per lifetime to one neighbour at 0.6 nm: 38
all assertions hold
```
